# Second-order shift away from a Bragg plane: the weak-coupling assumption

## Statement

An electron of mass $m$ moves in a weak, local, periodic potential with Fourier components $V_{\mathbf G}$. With $e_{\mathbf k}=\hbar^2k^2/2m$, its energy away from all Bragg planes is, to second order,

$$E(\mathbf k)=e_{\mathbf k}+V_0+\sum_{\mathbf G\neq 0}\frac{|V_{\mathbf G}|^2}{e_{\mathbf k}-e_{\mathbf k-\mathbf G}} .$$

The assumption examined here is that each coupling is small compared with its energy denominator. For one pair of components $\pm\mathbf G$ of strength $V=|V_{\mathbf G}|$, and $\mathbf k=\kappa\mathbf G$ with $0\le\kappa<1/2$, the shift $s=E-e_{\mathbf k}-V_0$ is

$$s=s_2+s_4+O(V^6),$$

$$s_2=-\frac{2V^2}{E_G\,(1-4\kappa^2)},\qquad s_4=+\frac{V^4\,(7+20\kappa^2)}{2E_G^3\,(1-4\kappa^2)^3(1-\kappa^2)},\qquad E_G=\frac{\hbar^2G^2}{2m}.$$

Here $s_2$ is the sum in the second-order formula, and $s_4$ is the first correction to it. The two have opposite signs, so $s_4$ reduces the lowering predicted by $s_2$. Their ratio is

$$\frac{s_4}{s_2}=-\frac{V^2}{E_G^2}\,\frac{7+20\kappa^2}{4(1-4\kappa^2)^2(1-\kappa^2)} .$$

Its magnitude grows with $\kappa$ throughout the interval, because the numerator rises while both factors of the denominator fall.

## Where the assumption enters

Choose the origin so that $V_{\mathbf G}=V_{-\mathbf G}=V$, and measure energy from $V_0$: $\varepsilon=E-V_0$. The potential is local, so its diagonal element between plane waves is $V_0$ at every $\mathbf k$. It therefore produces no $\mathbf k$-dependent shift in first order.

Let $c_n$ be the amplitude of the plane wave $\mathbf k+n\mathbf G$ and $e_n=(\kappa+n)^2E_G$ its kinetic energy. The Schrödinger equation becomes

$$(\varepsilon-e_n)\,c_n=V\,(c_{n-1}+c_{n+1}).$$

For $n\ge1$, put $r_n=c_n/c_{n-1}$. Division by $c_{n-1}$ gives

$$r_n=\frac{V}{\varepsilon-e_n-V\,r_{n+1}} .$$

The same elimination works on the side of negative $n$. Inserting both results into the equation for $n=0$ yields

$$\varepsilon=e_0+\frac{V^2}{\varepsilon-e_1-\dfrac{V^2}{\varepsilon-e_2-\cdots}}+\frac{V^2}{\varepsilon-e_{-1}-\dfrac{V^2}{\varepsilon-e_{-2}-\cdots}} .$$

No smallness of $V$ has been used so far. The second-order formula follows from two replacements in the denominators:

1. $\varepsilon$ is replaced by $e_0$, which ignores the shift of the level itself.
2. The inner fractions are dropped, which ignores the coupling of the waves $\pm1$ to the waves $\pm2$.

Both replacements rest on the assumption that $V$ is small compared with $|e_0-e_{\pm1}|$. The smaller of these two differences belongs to $n=-1$. If $q=G/2-k$ is the distance from $\mathbf k$ to the Bragg plane, then

$$e_{-1}-e_0=(1-2\kappa)E_G=\frac{\hbar^2G}{m}\,q .$$

The condition is therefore $V\ll\hbar^2Gq/m$.

## Derivation of the first correction

Define $\Delta_n=e_0-e_n=-n(n+2\kappa)E_G$. For $0\le\kappa<1/2$ no $\Delta_n$ with $n\neq0$ vanishes. Set $\varepsilon=e_0+s$, where $s$ is of order $V^2$. Each outer fraction then expands as

$$\frac{V^2}{\Delta_{\pm1}+s-V^2/\Delta_{\pm2}+\cdots}=\frac{V^2}{\Delta_{\pm1}}-\frac{V^2}{\Delta_{\pm1}^2}\left(s-\frac{V^2}{\Delta_{\pm2}}\right)+O(V^6).$$

The terms of order $V^2$ are

$$s_2=V^2\left(\frac1{\Delta_1}+\frac1{\Delta_{-1}}\right).$$

Substituting $s_2$ for $s$ in the bracket gives the terms of order $V^4$:

$$s_4=V^4\left(\frac{1}{\Delta_1^2\Delta_2}+\frac{1}{\Delta_{-1}^2\Delta_{-2}}\right)-s_2V^2\left(\frac1{\Delta_1^2}+\frac1{\Delta_{-1}^2}\right).$$

The differences needed are $\Delta_{\pm1}=-(1\pm2\kappa)E_G$ and $\Delta_{\pm2}=-4(1\pm\kappa)E_G$. The first part of $s_4$, from the outer waves, becomes

$$-\frac{V^4}{E_G^3}\,\frac{1+8\kappa^2}{2(1-4\kappa^2)^2(1-\kappa^2)},$$

and the second part, from the shift of the level, becomes

$$+\frac{V^4}{E_G^3}\,\frac{4(1+4\kappa^2)}{(1-4\kappa^2)^3}.$$

Over the common denominator $2(1-4\kappa^2)^3(1-\kappa^2)$ the numerator is

$$8(1+4\kappa^2)(1-\kappa^2)-(1+8\kappa^2)(1-4\kappa^2)=7+20\kappa^2,$$

which is the stated $s_4$.

As $\kappa\to1/2$, the ratio approaches $s_4/s_2\to-(V/\Delta_{-1})^2$. To leading order near the plane, keeping $|s_4/s_2|$ below a tolerance $\eta$ therefore requires

$$q\ge\frac{mV}{\hbar^2G\sqrt{\eta}} .$$

## Size along Γ–A in a hexagonal metal

Take a model metal line with the hexagonal close-packed structure and $\mathbf k$ along the $c$ axis. Its two layers per cell have the same in-plane average potential and are spaced by $c/2$. The components $(000l)$ with odd $l$ therefore vanish, and the first one that can survive has $l=2$ and $G=4\pi/c$. The model keeps $V_0$ and the pair $l=\pm2$, and gives the electron its free mass. The assumed parameters are $c=$ 0.5 nm and $V=$ 0.5 eV, which give $E_G=$ 24.1 eV.

The point A lies at $\pi/c=G/4$, so the first branch covers $0\le\kappa\le1/4$. The second branch covers $1/4\le\kappa<1/2$ in the extended zone. Subtracting the reciprocal-lattice vector of length $2\pi/c=G/2$ folds it back onto the line from A to Γ, so its Γ end lies at the Bragg plane.

In the table, energies are in meV. The last column is the lowest eigenvalue of the matrix for the nine waves $n=-4,\dots,4$, less $e_0$.

| Position | $\kappa$ | $V/\lvert\Delta_{-1}\rvert$ | $s_2$ | $s_4$ | $s_2+s_4$ | Diagonalised |
|---|---|---|---|---|---|---|
| Γ, first branch | 0 | 0.0208 | -20.776 | 0.016 | -20.761 | -20.761 |
| A | 1/4 | 0.0416 | -27.702 | 0.047 | -27.655 | -27.655 |
| Second branch | 7/16 | 0.166 | -88.645 | 2.332 | -86.313 | -86.434 |
| Second branch | 15/32 | 0.332 | -171.572 | 18.439 | -153.133 | -156.347 |

In every row, adding $s_4$ brings the result closer to the diagonalised shift.

On the first branch the relative correction is largest at A, where it amounts to 0.169 percent of $s_2$. The weak-coupling assumption thus costs less than one percent of the shift anywhere on that branch of the model.

On the second branch, $|s_4/s_2|$ reaches one tenth at $\kappa=$ 0.468. The distance from the Bragg plane is then $q=$ 0.814 nm⁻¹; the leading near-plane condition with $\eta=1/10$ gives 0.826 nm⁻¹. From this point to Γ, a stretch of 13.0 percent of the length Γ–A, the fourth-order term exceeds a tenth of the second-order shift.